\section*{Vacancy fraction from length and lattice-parameter expansion: the factor of three}

\section{Problem}

A cubic metal is heated from a cold reference state. A dilatometer gives the macroscopic length strain and X-ray diffraction gives the lattice-parameter strain,
\begin{equation}
e_L=\frac{L-L_0}{L_0},\qquad e_a=\frac{a-a_0}{a_0},
\end{equation}
where the subscript 0 marks the reference state. At the same high temperature the two strains differ by
\begin{equation}
d=e_L-e_a=3\times10^{-4}.
\end{equation}
What fraction of the lattice sites has become vacant?

The specimen keeps all its atoms, has no pores or cracks, and grows equally along its three cube axes. The vacancies are spread evenly through it.

\section{A tempting solution}

Heating stretches the distance between neighbouring atoms, and diffraction measures this stretch as $e_a$. Any further lengthening must come from lattice sites that were not there before. The specimen is longer than its lattice parameter explains by 3 parts in $10^4$, so it has 3 extra sites for every $10^4$ old ones. Since no atoms were added, each extra site means one vacant site somewhere, and
\begin{equation}
c\overset{?}{=}d=3\times10^{-4}.
\end{equation}

\section{Where it fails}

Most of this argument is sound. A vacancy forms when an atom leaves an interior site and settles at a surface or a dislocation, where it occupies a new site. The number of atoms is unchanged, while the number of sites has grown by one. The fault lies in the words ``3 extra sites for every $10^4$ old ones''. A length measurement along one edge counts lattice planes, not sites.

Take a simple cubic crystal with $n$ planes along each axis, and let $m$ planes be added along each axis. The number of new sites is
\begin{equation}
(n+m)^3-n^3=3n^2m+3nm^2+m^3 .
\end{equation}
Divided by the $n^3$ old sites, this is
\begin{equation}
\frac{(n+m)^3-n^3}{n^3}=3\,\frac mn+3\left(\frac mn\right)^2+\left(\frac mn\right)^3 .
\end{equation}
The excess length along one edge is $m/n$. The leading term of the site excess is three times as large, because slabs of new sites have been laid on in three directions and the dilatometer sees one of them. The tempting solution has counted one slab out of three.

\section{Solution}

\subsection{Counting sites}

Let the cubic cell contain $z$ lattice sites ($z=4$ for a face-centred cubic metal). A crystal of volume $V$ holds $V/a^3$ cells, so its number of sites is
\begin{equation}
N_s=\frac{zV}{a^3}.
\end{equation}
Let $N_a$ be the number of atoms, $N_v$ the number of vacant sites and $N_i$ the number of interstitial atoms, which sit between lattice sites. The atoms are those on sites plus the interstitials:
\begin{equation}
N_a=(N_s-N_v)+N_i
\quad\Longrightarrow\quad
N_s=N_a+(N_v-N_i).
\end{equation}
Counting sites therefore gives the net number $N_v-N_i$. We define the net vacant fraction per site as
\begin{equation}
c=\frac{N_v-N_i}{N_s}=\frac{N_s-N_a}{N_s}=1-\frac{N_a}{N_s}.
\label{eq:cdef}
\end{equation}
If vacancies and interstitials form in equal numbers, $c=0$: the atoms that left their sites have built no new ones, and $e_L=e_a$ however many such pairs there are.

\subsection{The relation between the strains}

Assume first that the cold crystal has no defects, so that $N_a=zV_0/a_0^3$. Growth is equal along the three axes, hence $V=V_0(1+e_L)^3$, and by definition $a=a_0(1+e_a)$. Then
\begin{equation}
\frac{N_a}{N_s}=\frac{V_0}{V}\,\frac{a^3}{a_0^3}
=\left(\frac{1+e_a}{1+e_L}\right)^3 ,
\end{equation}
and equation~\eqref{eq:cdef} becomes
\begin{equation}
c=1-\left(\frac{1+e_a}{1+e_L}\right)^3 .
\label{eq:exact}
\end{equation}
To expand it, write $e_a=e_L-d$ in the numerator:
\begin{equation}
\frac{1+e_a}{1+e_L}=\frac{1+e_L-d}{1+e_L}=1-x,\qquad x=\frac{d}{1+e_L}.
\end{equation}
Multiplying out the cube,
\begin{equation}
c=1-(1-x)^3=3x-3x^2+x^3 .
\label{eq:x}
\end{equation}
For small strains $x\approx d$ and the higher powers are negligible. What remains is the Simmons-Balluffi relation,
\begin{equation}
c\approx3\,(e_L-e_a).
\label{eq:SB}
\end{equation}
With the given difference,
\begin{equation}
c\approx3\times(3\times10^{-4})=9\times10^{-4}=0.09\,\% ,
\end{equation}
or one vacant site in about 1100.

The problem asks for the added fraction. If the cold crystal already had a net fraction $c_0$, then $N_a=(1-c_0)\,zV_0/a_0^3$, and the same steps give $1-c=(1-c_0)(1-x)^3$. The added fraction is
\begin{equation}
c-c_0=(1-c_0)\left[1-(1-x)^3\right],
\end{equation}
which differs from \eqref{eq:x} by the factor $1-c_0$. For a dilute $c_0$ the answer stands. The method measures the change: vacancies present in both states do not show up in $d$. If vacancies held in the reference state disappear on heating, they enter with a negative sign, and $d$ can then be negative.

\section{Why relaxation around vacancies drops out}

The atoms next to a vacancy usually move a little, and these displacements change the outer length. One might fear that they spoil the count. They create no sites, however. They deform an existing lattice, and such a deformation changes both $L$ and $a$.

Let $X$ be the position of a plane before relaxation and $u(X)$ its average displacement. When the vacancies are evenly spread and the crystal is so large that its surface layers do not matter, each slice is strained by the same average amount $e_r$, so $u=e_rX$. The outer length is multiplied by $1+e_r$. The planes now lie at $(1+e_r)X$, so a diffraction peak at wave number $q=2\pi/a$ moves to $2\pi/[a(1+e_r)]$, and the measured lattice parameter is multiplied by the same $1+e_r$. The factor cancels in \eqref{eq:exact}. Thermal expansion cancels for the same reason.

This argument replaces the irregular displacements by their plane average. To test it with the irregularities present, a simple cubic block of $20^3=8000$ sites was given 160 vacancies at random places. The atoms were joined by harmonic springs to first and second neighbours, and atoms facing each other across a vacancy were pulled inward. After relaxation the length was taken from the end faces and the lattice parameter from the computed diffraction peak. Averaged over four such blocks, the lattice strain was $-1.86\times10^{-3}$. The true vacant fraction is $160/8000=0.0200$. Length and lattice parameter together gave 0.0202; length alone, with the lattice parameter taken as unchanged, gave 0.0147, about a quarter too low. The first figure is within about 1\,\% of the true fraction.

\section{When growth is not equal along the axes}

The factor 3 rests on equal growth. If the strains along the cube axes are $e_1,e_2,e_3$, the volume ratio is $(1+e_1)(1+e_2)(1+e_3)$, and to first order
\begin{equation}
c\approx(e_1-e_a)+(e_2-e_a)+(e_3-e_a).
\label{eq:sum}
\end{equation}
Equal strains bring back \eqref{eq:SB}.

The opposite extreme is a crystal in which all the displaced atoms settle on the faces normal to one axis. Let there be 10\,000 planes per axis, let 9 planes be added along the third axis, and let $a$ stay fixed. The true fraction is $9/10\,009=8.992\times10^{-4}$. The sum \eqref{eq:sum} gives $0+0+9\times10^{-4}$, which is right to first order. Three times the difference along the third axis gives $2.7\times10^{-3}$, three times too much, and three times the difference along either other axis gives zero. When the places that absorb the atoms favour one direction, one length is not enough. The same holds if the atoms form a layer of even thickness $t$ on a specimen that is not a cube: an edge $L_i$ then gains the fraction $2t/L_i$, and for a bar of $100\times10\times10$~mm three times the lengthwise difference is only one seventh of $c$. In general all three must be measured; two suffice if two of the axes are known to be equivalent, as they are here.

\section{An example in numbers}

Take a cube with the rough properties of aluminium just below its melting point: cold edge $L_0=100$~mm, cold lattice parameter $a_0=0.405$~nm, temperature 930~K, $e_a=0.0180$ and $e_L=0.0183$. The hot edge and lattice parameter are
\begin{align}
L&=100\times1.0183=101.830~\text{mm},\\
a&=0.405\times1.0180=0.41229~\text{nm}.
\end{align}
Without new sites the edge would be 101.800~mm, so the whole vacancy signal is 0.030~mm on a thermal expansion of 1.8~mm. Reading the length alone as a vacancy signal would give $3e_L\approx0.055$, some sixty times too much. The lattice parameter has to be measured as well.

The numbers of sites, cold and hot, are
\begin{align}
4\,(L_0/a_0)^3&=6.0214\times10^{25},\\
4\,(L/a)^3&=6.0267\times10^{25}.
\end{align}
Their difference, taken before rounding, is $5.325\times10^{22}$ new sites. Divided by the hot number this is
\begin{equation}
c=8.836\times10^{-4},
\end{equation}
in agreement with \eqref{eq:exact}. The vacancy density is $4c/a^3=5.0\times10^{19}~\text{cm}^{-3}$.

The linear answer $9.000\times10^{-4}$ is 1.86\,\% above this value. The reason follows from \eqref{eq:x}. Since $3d=3x(1+e_L)$ and $c\approx3x(1-x)$,
\begin{equation}
\frac{3d}{c}\approx\frac{1+e_L}{1-x}\approx1+e_L+d=1.0186 .
\end{equation}
Nearly all of the error comes from the thermal strain: $d$ is a fraction of the cold length, whereas the sites are counted in a crystal that has already expanded by 1.8\,\%.

\section{How far to trust the answer}

\paragraph{Temperature.} The two strains are large and their difference is small, so both must refer to the same temperature. Near melting, aluminium expands by roughly $3.5\times10^{-5}$ per kelvin. If the X-ray specimen is 1~K hotter than the dilatometer specimen, $e_a$ is too large by this amount and $c$ comes out too small by
\begin{equation}
\frac{3\times3.5\times10^{-5}}{1.018}\approx1.0\times10^{-4},
\end{equation}
which is more than a tenth of $c$. To hold this error to 1\,\% of $c$, the temperatures must agree to better than 0.1~K.

\paragraph{Reading errors.} Independent errors of $10^{-5}$ in each strain add in quadrature, giving $3\sqrt2\times10^{-5}=4.2\times10^{-5}$ in $c$, or about 5\,\%. This exceeds the error of the linear formula. The difference in the problem is also stated to one figure, so $9\times10^{-4}$ is the proper answer there.

\paragraph{Paired vacancies.} A divacancy is two vacant sites and is counted as such, so the two strains give the total $c$ whether or not the vacancies are paired. It matters if one wants the single vacancies. In a face-centred cubic crystal each site has 12 neighbours, which makes 6 neighbouring pairs per site. In the dilute limit, with single-vacancy fraction $c_1$ and binding energy $E_b$, the number of divacancies per site is
\begin{equation}
c_2=6\,c_1^2\,e^{E_b/k_BT},\qquad c=c_1+2c_2 .
\end{equation}
With a rough $E_b=0.1$~eV at 930~K, $2c_2\approx3\times10^{-5}$, or about 3\,\% of the vacant sites.

\paragraph{Other defects.} With a rough formation energy of 0.7~eV, scaling $c$ down to 293~K by its Boltzmann factor leaves about $5\times10^{-12}$, so an equilibrated cold crystal is a good zero. A crystal quenched from high temperature may hold more. Interstitials, at a rough 3~eV, have a Boltzmann factor of $6\times10^{-17}$ at 930~K. The net fraction is then the vacancy fraction for all practical purposes.

\paragraph{Comparison with the real metal.} Aluminium melts near 933~K, and its vacancy fraction there is roughly $10^{-3}$, so the example lies in the typical range. A temperature mismatch of 1~K would move the result more than the reading errors of $10^{-5}$ assumed above.

\paragraph{Lost atoms and pores.} If a small fraction $f$ of the atoms leaves the specimen, by evaporation or into an oxide scale that is not part of the measured length, the number of sites falls by the same fraction. If all three edges shrink by the same fraction, as they do when a cube loses a layer of even thickness, the apparent $c$ is too low by about $f$, and for the cube of the example a loss of one atom in ten thousand would matter as much as the 1~K mismatch. For other shapes the error differs: a layer of thickness $t$ gives $f\approx2t(1/L_1+1/L_2+1/L_3)$ but lowers the $c$ read along $L_1$ by about $6t/L_1$, which is $f/7$ for a bar of $100\times10\times10$~mm read lengthwise. Pores that open during heating act the other way: their empty volume is counted as vacant sites, although it is not dispersed in the lattice.

The values used here are listed in the numerical output that follows.

\section*{Calculated quantities}
\begin{verbatim}
WORKED EXAMPLE (rough aluminium values)
temperature                         930 K
cold side length                    100.000 mm
hot side length                     101.830 mm
cold lattice parameter              0.40500 nm
hot lattice parameter               0.41229 nm
length strain e_L                   0.0183
lattice strain e_a                  0.0180
difference e_L - e_a                3.0e-04
vacancy fraction, linear            9.000e-04
vacancy fraction, exact             8.836e-04
linear answer in percent            0.090 %
sites per vacancy, linear           1111
sites cold                          6.0214e+25
sites hot                           6.0267e+25
added sites                         5.325e+22
vacancy density, exact              5.04e+19 cm^-3
NEGLECTED EFFECTS (as vacancy fraction)
linear minus exact                  1.64e-05
  relative to exact                 1.86 %
expansion coefficient (rough)       3.5e-05 1/K
1 K mismatch of measurements        1.03e-04
  relative to exact                 11.7 %
reading error of each strain        1e-05
resulting error of fraction         4.2e-05
formation energy (rough)            0.7 eV
vacancies at 293 K                  5e-12
divacancy binding energy (rough)    0.1 eV
vacant sites held in divacancies    3.0e-05
  share of all vacant sites         3.4 %
interstitial energy (rough)         3.0 eV
interstitials                       6e-17
SPRING CRYSTAL WITH RELAXED VACANCIES
sites per block                     8000
vacancies per block                 160
blocks averaged                     4
true vacancy fraction               0.0200
mean lattice strain                 -1.86e-03
fraction from length and spacing    0.0202
fraction from length alone          0.0147
NEW PLANES ON ONE AXIS ONLY
planes per axis, planes added       10000, 9
true vacancy fraction               8.992e-04
sum of three differences            9.000e-04
3 x difference on that axis         2.700e-03
3 x difference on another axis      0.000e+00
\end{verbatim}
